**Question.** One electron enters the empty band of a model semiconductor wire, a Holstein chain with

$$H=\sum_k e_k c_k^\dagger c_k+\Omega\sum_j b_j^\dagger b_j+g\sum_j c_j^\dagger c_jA_j,\qquad A_j=b_j+b_j^\dagger .$$

Here $e_k=-2t\cos k$, $\hbar=1$ and the lattice constant is 1. The assumed parameters are $t=g=\Omega=$ 50 meV, and the phonons are in equilibrium at 300 K. Let $S=\int d\varepsilon\,[-\mathrm{Im}\,\Sigma_k(\varepsilon+i0)/\pi]$. How does $S$ respond if, one at a time, (a) the wire is cooled to $T\to0$, (b) $t$ is doubled, (c) $\Omega$ is halved at fixed $g$, (d) $g$ is doubled?

## Comments on the result

**At "moments".** For a homogeneous equilibrium state, $M_n$ is the $n$-th frequency moment of the spectral function. Since $[c_j,H]$ contains the hopping term and $gA_jc_j$, and $A_j$ commutes with $c_j$, the anticommutators give

$$M_0=1,\quad M_1=e_k+g\langle A\rangle,\quad M_2=e_k^2+2e_kg\langle A\rangle+g^2\langle A^2\rangle .$$

Hence $M_2-M_1^2=g^2(\langle A^2\rangle-\langle A\rangle^2)$: the band energy cancels.

**At "tail".** Take $\omega=iy$ with $y\to\infty$. Inserting $G=\sum_n M_n/\omega^{n+1}$ into $\Sigma=\omega-e_k-1/G$ gives

$$\Sigma_k(\omega)=g\langle A\rangle+\frac{M_2-M_1^2}{\omega}+O(\omega^{-2}).$$

**At "sum rule".** The spectral representation of $\Sigma$ is a constant plus $\int d\varepsilon\,[-\mathrm{Im}\,\Sigma_k(\varepsilon+i0)/\pi]/(\omega-\varepsilon)$. Its $1/\omega$ coefficient is $S$, so $S=M_2-M_1^2$.

**At "average".** The average is taken before the electron enters. The band is then empty and the phonons are free, so $\langle A\rangle=0$, $\langle A^2\rangle=2n+1$ and

$$S=g^2(2n+1)=g^2\coth\frac{\Omega}{2k_BT},\qquad n=\frac{1}{e^{\Omega/k_BT}-1}.$$

No expansion in $g$ was made.

**At "filling".** Now take a partly filled band, but keep the one-phonon self-energy with free phonons. For an intermediate state of occupation $f$, the poles at $e\pm\Omega$ carry weights proportional to $n+1-f$ (upper) and $n+f$ (lower). Their sum is $2n+1$, so filling moves weight between the poles and leaves the total unchanged.

## Prediction by reasoning

- **(a)** Cooling removes thermal displacements but leaves the zero-point part: $S$ falls to $g^2$.
- **(b)** Hopping cancels from the variance, and the phonons of the empty chain do not depend on $t$: no change.
- **(c)** A softer phonon has a larger thermal occupation: $S$ rises. At $T\to0$ the same change would have no effect.
- **(d)** $S$ is quadratic in $g$, and $n$ does not depend on $g$: $S$ grows fourfold.

## Prediction by calculation

Initially $n=$ 0.169 and $\sqrt S=$ 57.8 meV. Because $S$ is the variance of the spectral function, $\sqrt S$ is its root-mean-square width at every $k$.

| Change | $S_{\rm new}/S_{\rm old}$ | New $\sqrt S$ (meV) |
|---|---:|---:|
| (a) $T\to0$ | 0.747 | 50.0 |
| (b) $t\to2t$ | 1 | 57.8 |
| (c) $\Omega\to\Omega/2$ | 1.66 | 74.6 |
| (d) $g\to2g$ | 4.00 | 116 |